# Threefold rotor correction to the harmonic free energy of Ti(NMe2)4

## Form of the correction

Turning a methyl group by \(2\pi/3\) about its N–C bond permutes three identical protons. With all other coordinates fixed, the potential along the torsion angle \(\phi\) therefore has period \(2\pi/3\), and its Fourier series contains harmonics of \(3\phi\). Keeping the first harmonic and placing the angular origin and energy zero at a minimum gives

\[
V(\phi)=\frac{V_3}{2}(1-\cos 3\phi).
\]

Let \(\Delta F\) be the free energy of this rotor minus that of its own harmonic approximation. In classical statistics it can depend on \(V_3\), \(kT\) and the moment of inertia \(I\). Since \(I\) has the dimension energy × time², and equilibrium classical statistics supplies no other quantity containing time, \(I\) must drop out: \(\Delta F=kT\,f(V_3/kT)\). Quantum mechanics brings in \(\hbar\), hence the energy \(B=\hbar^2/2I\) and a second argument \(B/kT\).

For the eight methyls of gaseous Ti(NMe2)4 the corrected vibrational free energy is

\[
F=F_{\rm HO}+\sum_{i=1}^{8}\left[F_{{\rm rot},i}-F_{\rm 1D}(\omega_i)\right],
\]

\[
F_{\rm rot}=-kT\ln\frac{Z_{\rm rot}}{3},\qquad
F_{\rm 1D}(\omega)=\frac{\hbar\omega}{2}+kT\ln\left(1-e^{-\hbar\omega/kT}\right).
\]

\(F_{\rm HO}\) contains all normal modes of the full Hessian. The frequency \(\omega_i\) is the harmonic limit of rotor \(i\), not a normal-mode frequency selected by inspection. The assumptions are rigid symmetric-top methyls, independent torsional anharmonicity and a torsion-independent mass matrix. Energies are in meV.

## Diagonalising one rotor

The C–H bonds make an angle with the methyl axis whose cosine is \(1/3\) in tetrahedral geometry. Each proton is thus \(\sqrt8\,r_{\rm CH}/3\) from the axis, and

\[
I=3m_{\rm H}\frac{8r_{\rm CH}^2}{9}=\frac83m_{\rm H}r_{\rm CH}^2 .
\]

A rough bond length of 0.109 nm gives \(I=5.302\times10^{-47}\) kg m² and \(B=0.6546\) meV.

In the basis \(e^{im\phi}/\sqrt{2\pi}\), the kinetic operator \(-B\,d^2/d\phi^2\) is diagonal with entries \(Bm^2\). Writing \(\cos3\phi=(e^{3i\phi}+e^{-3i\phi})/2\) gives

\[
H_{mm}=Bm^2+\frac{V_3}{2},\qquad H_{m,m\pm3}=-\frac{V_3}{4}.
\]

Only values of \(m\) differing by multiples of three couple. The matrix splits into blocks \(m=3j+s\), with \(s=0,1,-1\), truncated at \(|j|\le K\).

Truncation restricts the variational space, so each retained eigenvalue lies at or above its exact counterpart, while higher levels are absent. Hence \(Z_{\rm rot}\) is too small and \(F_{\rm rot}\) approaches its limit from above. At 423 K, where \(kT=36.451\) meV, a plane wave with \(m=36\) has \(Bm^2/kT\approx23\), so little weight is lost at \(K=12\). Raising \(K\) from 12 to 25 at \(V_3=90\) meV changed the correction by less than \(10^{-5}\) meV. The lowest 15 levels for \(V_3=50\) meV also agreed within 0.002 meV with periodic finite differences on 360 and 720 points, extrapolated to remove the error quadratic in the spacing.

The harmonic frequency follows from the same potential:

\[
V''(0)=\frac{9V_3}{2},\qquad
(\hbar\omega)^2=\frac{\hbar^2}{I}\frac{9V_3}{2}=9V_3B,\qquad
\hbar\omega=3\sqrt{V_3B}.
\]

## Why the partition function is divided by three

The rotor sum covers three wells, whereas the Hessian describes one. The factor relating them comes from the indistinguishability of the three nuclei; bosons such as deuterons give the same factor, with different spin weights (11, 8, 8). A cyclic permutation of three protons is even, so the complete state must be unchanged by it. A rotor state in block \(s\) acquires the phase \(e^{2\pi is/3}\), and its spin factor must carry the inverse phase.

There are \(2^3=8\) spin states. Each of the two cyclic permutations leaves two of the product states unchanged, all up and all down, and so has trace 2. Projection gives the number of spin states available to block \(s\):

\[
g_s=\frac13\left(8+2e^{2\pi is/3}+2e^{-2\pi is/3}\right),
\qquad g_0=4,\quad g_{\pm1}=2.
\]

With \(Z_1=Z_{-1}\), the allowed sum per spin state differs from \(Z_{\rm rot}/3\) by

\[
\frac{4Z_0+4Z_1}{8}-\frac{Z_0+2Z_1}{3}=\frac{Z_0-Z_1}{6}.
\]

Division by three is therefore accurate when the block sums agree, which requires \(kT\) to be far above the tunnel splitting. For \(V_3=50\) meV the ground-state splitting is 1.12 µeV, equivalent to 13 mK. An explicit projection on the combined rotor and spin space confirmed the division at 423 K within a relative \(10^{-9}\).

At \(kT\) equal to the splitting it fails. With only the lowest three levels populated, \(Z_0=1\) and \(Z_1=e^{-1}\), and the ratio of the allowed sum to \(Z_{\rm rot}/3\) is \(0.6839/0.5786=1.182\), as the full projection also gives.

## Two limits

**High barrier.** Expanding the cosine to fourth order gives

\[
V\simeq\frac{V_3}{2}\left[\frac{(3\phi)^2}{2}-\frac{(3\phi)^4}{24}\right]
=\frac{9V_3}{4}\phi^2-\frac{27V_3}{16}\phi^4 .
\]

To first order, the free-energy change is the thermal mean of the quartic term. A harmonic oscillator has a Gaussian distribution with variance

\[
\sigma^2=\frac{\hbar}{2I\omega}\coth\frac{\hbar\omega}{2kT}
=\frac{B}{\hbar\omega}\coth\frac{\hbar\omega}{2kT}.
\]

Using \(\langle\phi^4\rangle=3\sigma^4\) and \((\hbar\omega)^2=9V_3B\),

\[
\Delta F\simeq-\frac{27V_3}{16}\,\frac{3B^2}{9V_3B}\coth^2\frac{\hbar\omega}{2kT}
=-\frac{9B}{16}\coth^2\frac{\hbar\omega}{2kT}.
\]

At 423 K the plane-wave result came within 5% of this expression for \(V_3=2000\) meV, and closer than for 1000 meV. The limit also tests the factor three: its omission would add \(-kT\ln3\approx-40\) meV to a correction smaller than 1 meV.

**Classical motion.** Set \(v=V_3/2kT\). The momentum integral is common to the rotor and the harmonic well, so it cancels. The remaining integrals are

\[
\frac13\int_0^{2\pi}e^{-V/kT}d\phi=\frac{2\pi}{3}e^{-v}I_0(v),
\qquad
\int_{-\infty}^{\infty}e^{-9V_3\phi^2/4kT}d\phi
=\sqrt{\frac{4\pi kT}{9V_3}}=\frac13\sqrt{\frac{2\pi}{v}},
\]

where \(I_n\) is the modified Bessel function. Their ratio gives

\[
\Delta F_{\rm cl}=-kT\ln\left[\sqrt{2\pi v}\,e^{-v}I_0(v)\right].
\]

For large \(v\), \(I_0\simeq e^v(1+1/8v)/\sqrt{2\pi v}\), so \(\Delta F_{\rm cl}\simeq-kT/8v=-(kT)^2/4V_3\). The high-barrier expression gives the same value when \(\coth x\) is replaced by \(1/x\).

For small \(v\), \(\Delta F_{\rm cl}\simeq-\tfrac12kT\ln(\pi V_3/kT)\), which becomes large and positive. The configurational integral of the harmonic well then exceeds \(2\pi/3\), the whole angle available to one well of the rotor. The correction changes sign at \(V_3/kT=0.516\) and is most negative at \(V_3/kT=1.580\), where it equals \(-0.1614\,kT\). Between the sign change and the high-barrier limit, the flattening of the real potential away from its minimum admits more configurations than the parabola.

## First quantum correction

Let \(\beta=1/kT\) and \(E=p^2/2I+V\). Define \(w\) by

\[
e^{-\beta H}e^{ip\phi/\hbar}=e^{ip\phi/\hbar}e^{-\beta E}w .
\]

Differentiation with respect to \(\beta\) gives

\[
\frac{\partial w}{\partial\beta}=\frac{i\hbar p}{I}(w'-\beta V'w)
+\frac{\hbar^2}{2I}\left(w''-2\beta V'w'-\beta V''w+\beta^2V'^2w\right),
\]

with \(w=1\) at \(\beta=0\). The term of first order in \(\hbar\) is \(-i\hbar p\beta^2V'/2I\). It is odd in \(p\) and averages to zero. Substituting it into the first bracket and integrating over \(\beta\) gives the second-order term

\[
\hbar^2\left[\frac{p^2\beta^3V''}{6I^2}-\frac{p^2\beta^4V'^2}{8I^2}
-\frac{\beta^2V''}{4I}+\frac{\beta^3V'^2}{6I}\right].
\]

The momentum average \(\langle p^2\rangle=I/\beta\) reduces this to \(\hbar^2(-\beta^2V''/12I+\beta^3V'^2/24I)\). Integration by parts over a period gives \(\beta\langle V'^2\rangle=\langle V''\rangle\), leaving \(-\hbar^2\beta^2\langle V''\rangle/24I\). Since \(F=-kT\ln Z\), the free energy rises by \(\hbar^2\langle V''\rangle/(24IkT)\).

For the rotor, \(\langle V''\rangle=(9V_3/2)I_1(v)/I_0(v)\); for the harmonic well it is \(9V_3/2\). Subtracting,

\[
\Delta F\simeq\Delta F_{\rm cl}-\frac{(\hbar\omega)^2}{24kT}
\left[1-\frac{I_1(v)}{I_0(v)}\right].
\]

The sign is negative because the rotor samples regions of smaller or negative curvature. At 423 K this estimate agreed with diagonalisation within 0.03 meV for both barriers used below.

## Which harmonic term to subtract

Let the kinetic energy be \(\tfrac12\dot q^{T}M\dot q\) with constant \(M\), and let the potential be a sum of torsional terms and a quadratic form in the other coordinates. Classically, \(Z\) is proportional to \(\sqrt{\det M}\int e^{-V/kT}dq\). The same determinant appears in the harmonic partition function, however strongly \(M\) mixes the coordinates. The ratio is then a product of one-dimensional configurational ratios, so subtracting the matching \(F_{\rm 1D}(\omega_i)\) is classically exact for this model.

Replacing a mixed normal mode \(\omega_n\) instead leaves the classical error \(kT\ln(\omega_i/\omega_n)\). Consider one methyl and the twist of its amide group about Ti–N. Their mass matrix has diagonal elements \(I\) and \(J\). A proton at radius vector \(\boldsymbol\rho\) from the carbon moves along \(\mathbf u\times\boldsymbol\rho\) in the torsion and \(\mathbf z\times\mathbf r\) in the twist; summing over the symmetric top leaves \(I\,\mathbf u\cdot\mathbf z=I\cos\alpha\) off the diagonal. Here \(\alpha=55^\circ\) is half the C–N–C angle, and the rough geometry gives \(J=86.45\times10^{-47}\) kg m².

Let both uncoupled frequencies equal \(\omega_0\), a resonance chosen to make mixing strong. The secular equation is

\[
IJ(\omega_0^2-\omega^2)^2=\omega^4I^2\cos^2\alpha,
\qquad
\omega=\frac{\omega_0}{\sqrt{1\pm\eta}},\quad
\eta=\cos\alpha\sqrt{I/J}=0.142 .
\]

With \(\hbar\omega_0=17.163\) meV the mixed quanta are 16.060 and 18.529 meV. Replacing the lower one should give an error of about \(36.45\ln(17.163/16.060)=2.4\) meV. Comparison with a two-dimensional quantum diagonalisation at 423 K gives errors of \(+2.47\) meV for replacing the lower mode and \(-2.84\) meV for the upper. Matched subtraction errs by 0.005 meV, and by about 0.0065 meV at 150 K. The large replacement errors belong to the resonance. For a much softer twist the methyl-like mode tends to \(\omega_0/\sqrt{1-\eta^2}\), and replacing it errs classically by \(\tfrac12kT\ln(1-\eta^2)=-0.37\) meV; for twist quanta from 3 to 14 meV the error runs from \(-0.4\) to \(-1.0\) meV.

## Algorithm

1. Compute \(F_{\rm HO}\) from every vibrational mode of the full Hessian.
2. For each methyl, obtain \(I\) and \(V_3\), diagonalise the three blocks, and increase \(K\) until \(F_{\rm rot}\) is stable.
3. Form \(\hbar\omega=3\sqrt{V_3B}\) from the same \(V_3\) and \(B\), and add \(F_{\rm rot}-F_{\rm 1D}(\omega)\).
4. Compare \(9V_3/2\) with the relaxed curvature along the torsion, the reciprocal of the torsional diagonal element of the inverse internal-coordinate Hessian, and take \(V_3\) from a relaxed scan. If they disagree, include higher harmonics in both rotor and harmonic reference. The plain diagonal element is not a sufficient check: a coupling \(\propto q\sin3\phi\) to another coordinate \(q\) leaves it at \(9V_3/2\), yet if it lowers the relaxed curvature by 5% the classical error at 423 K is \(-0.64\) meV per methyl for \(V_3=50\) meV and \(-0.46\) meV for 90 meV. When the coupled coordinate is itself one of the rotors, each relaxed scan absorbs the same coupling and the recipe overcorrects: for the gearing term treated below, classical errors of \(+0.5\), \(+2.5\) and \(+6.7\) meV remain for four pairs at \(W=5\), 10 and 15 meV. Strongly geared pairs need a two-dimensional treatment.

## Worked example

Each amide carries one methyl with a 50 meV barrier (set A) and one with a 90 meV barrier (set B), four of each in all. The harmonic quanta are \(3\sqrt{50\times0.6546}=17.16\) meV and 23.03 meV. The ground level of set A is 8.194 meV, below \(\hbar\omega/2=8.582\) meV by 0.39 meV; the low-temperature quartic estimate is \(9B/16=0.37\) meV.

At 423 K set A gives

\[
\Delta F_A=-33.140-(-27.121)=-6.019\ \text{meV}.
\]

The classical part is \(-5.790\) meV. With \(v=50/72.90=0.686\) and \(I_1/I_0=0.324\), the quantum term is \(-(17.163^2/874.8)(0.676)=-0.228\) meV, giving \(-6.018\) meV. For set B, \(\Delta F_B=-21.521+16.140=-5.381\) meV. Therefore

\[
\Delta F_{\rm total}=4(-6.019-5.381)=-45.6\ \text{meV}=-4.40\ \text{kJ/mol}.
\]

The molecular partition function grows by \(e^{45.6/36.45}=3.5\). The corresponding corrections are \(-33.9\) meV at 333 K and \(-51.2\) meV at 473 K. At 423 K the entropy correction is 0.1189 meV/K, so \(T\Delta S=50.3\) meV and the energy correction is \(-45.6+50.3=+4.7\) meV. At 423 K the lowering of \(F\) thus comes entirely from entropy and the energy correction opposes it. That term falls with temperature, from \(+12.2\) meV at 333 K to \(-2.0\) meV at 473 K.

Keeping the harmonic torsions while adding the rotors would introduce an error of \(4(-27.121-16.140)=-173\) meV. Omitting the factor three would introduce \(-8kT\ln3=-320\) meV. Both exceed the correction itself.

## Errors of the model

A sixfold term \((V_6/2)(1-\cos6\phi)\) leaves the barrier height at \(V_3\) but changes the curvature to \(9V_3/2+18V_6\). With the barriers held at 50 and 90 meV and \(F_{\rm HO}\) taken from the Hessian of the true potential, a trial \(V_6=+2\) meV changes the required eight-methyl correction by \(-10.3\) meV at 423 K; \(V_6=-2\) meV changes it by \(+12.6\) meV. For positive \(V_6\), the larger harmonic frequencies raise the subtracted term by about

\[
4\cdot\frac{kT}{2}\left[\ln\left(1+\frac{36}{225}\right)+\ln\left(1+\frac{36}{405}\right)\right]\approx17\ \text{meV},
\]

while the added potential raises the rotor free energies by a smaller amount. If the curvature is held fixed instead, by replacing \(V_3\) with \(V_3-4V_6\), the changes are \(-12.1\) and \(+11.0\) meV. Either way a sixfold term of only 2 meV changes the result by about a quarter.

Methyls on the same nitrogen may also gear through \(W\sin3\phi_1\sin3\phi_2\). The Hessian includes the bilinear part \(9W\phi_1\phi_2\), which overstates the effect at large angles. For a trial \(W=5\) meV, two-dimensional diagonalisation gives an error of \(-1.4\) meV for all four pairs. At these trial sizes the sixfold term dominates, but the gearing error grows roughly as \(W^2\), reaching \(-5.7\) meV at \(W=10\) meV and \(-13.9\) meV at 15 meV. A coupling \((U/4)(1-\cos3\phi_1)(1-\cos3\phi_2)\), absent from the Hessian, gives \(-1.6\) meV for \(U=5\) meV.

## Reading the result for a precursor

Ti(NMe2)4 is a vapour source for titanium-containing films. The barriers here are rough inputs for methyls on amide nitrogen, not electronic-structure results for this molecule; 333 K stands for vapour delivery and 423–473 K for deposition. A real molecule need not have a purely threefold potential, and the trial sixfold terms move the 423 K result by 10–13 meV. The chosen barriers lie near the most negative correction: halving both gives \(-34.0\) meV at 423 K and doubling both gives \(-31.3\) meV. Barrier changes during large amide motions and anharmonicity of the other modes are not sized for this molecule, and they need not be smaller than the sixfold term. If the free energy of the other modes rises by \(\delta(1-\cos3\phi)/2\) along a torsion, the checks of step 4 do not see it, yet the rotor feels a barrier \(V_3+\delta\) against an unchanged harmonic reference. A trial \(\delta=9.6\) meV, the size found for ethane at 423 K in minimal-basis Hartree–Fock with no test of basis convergence, gives an error of about \(-22\) meV for eight methyls.

For an ideal gas in equilibrium with a condensed phase, \(\mu=\mu^\circ+kT\ln p\). With the condensed phase and all harmonic terms fixed, lowering \(\mu^\circ\) by \(|\Delta F|\) multiplies \(p\) by \(e^{-\Delta F/kT}\). At 333 K a harmonic prediction of 1 Torr becomes 3.3 Torr if the gas alone is corrected. If condensed-phase methyls are treated as rotors with barriers 20 meV higher, their correction is \(-29.3\) meV. The difference is \(-33.9+29.3=-4.6\) meV, and the pressure becomes 1.17 Torr. For this 20 meV shift 86% of the effect cancels; for shifts of 50 and 100 meV only 66% and 44% cancel, giving 1.49 and 1.93 Torr. Both phases therefore need the same treatment. In a flowing reactor away from equilibrium, the factor applies to the equilibrium constant and not directly to the delivered pressure. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
C-H length (rough): 0.109 nm
N-C length (rough): 0.146 nm
half C-N-C angle (rough): 55.0 deg
methyl inertia: 5.302 1e-47 kg m2
amide twist inertia: 86.45 1e-47 kg m2
rotational constant B: 0.6546 meV
barrier, set A: 50.0 meV
barrier, set B: 90.0 meV
harmonic quantum, set A: 17.163 meV
harmonic quantum, set B: 23.026 meV
rotor ground level, set A: 8.194 meV
rotor ground level, set B: 11.132 meV
tunnel splitting, set A: 1122.2 neV
tunnel splitting, set B: 33.3 neV
splitting A as temperature: 13.02 mK
spin weights, m mod 3 = 0,1,-1: 4 2 2
allowed sum/(Z/3) at kT = splitting A: 1.182
kT at 423 K: 36.451 meV
F_rot per methyl, A, 423 K: -33.140 meV
F_1D per methyl, A, 423 K: -27.121 meV
correction per methyl, A, 423 K: -6.019 meV
classical correction, A, 423 K: -5.790 meV
with first quantum term, A, 423 K: -6.018 meV
F_rot per methyl, B, 423 K: -21.521 meV
F_1D per methyl, B, 423 K: -16.140 meV
correction per methyl, B, 423 K: -5.381 meV
classical correction, B, 423 K: -5.089 meV
with first quantum term, B, 423 K: -5.378 meV
V3/kT at most negative classical correction: 1.580
that correction / kT: -0.1614
V3/kT where classical correction vanishes: 0.516
eight-methyl correction, 333 K: -33.92 meV
eight-methyl correction, 423 K: -45.60 meV
eight-methyl correction, 473 K: -51.18 meV
same at 423 K, converted: -4.40 kJ/mol
entropy correction, 423 K: 0.1189 meV/K
partition-function factor, 423 K: 3.494
error if harmonic terms are kept, 423 K: -173.0 meV
error if factor 3 is omitted, 423 K: -320.4 meV
mixed mode, lower: 16.060 meV
mixed mode, upper: 18.529 meV
twist test error, matched subtraction, 423 K: 0.0047 meV
twist test error, lower mode replaced, 423 K: 2.467 meV
twist test error, upper mode replaced, 423 K: -2.843 meV
twist test error, matched subtraction, 150 K: 0.0065 meV
trial gearing W: 5.0 meV
gearing error, four pairs, 423 K: -1.377 meV
trial sixfold term, magnitude: 2.0 meV
change of correction for +V6, 423 K: -10.27 meV
change of correction for -V6, 423 K: 12.64 meV
condensed-phase barrier increase (trial): 20.0 meV
condensed-phase correction, 333 K: -29.32 meV
1 Torr becomes, gas corrected only, 333 K: 3.261 Torr
1 Torr becomes, both phases corrected, 333 K: 1.174 Torr
```
